# Bond Rotation and the Cleared Gap at GaAs(110): A Rehybridization Model: verification in Python

```python
# Result under test: on a zincblende (110) surface, rotation of the surface
# chain at fixed bond lengths raises the empty cation dangling level, lowers
# the filled anion one, lowers the energy, and clears the bulk gap in this model.
# omega: chain rotation, anion outward; lengths in a/4 (a = cubic constant).
# Axes: x along chain, y along [001], z outward. Energies in eV.
# Model: orthogonal nearest-neighbour s,px,py,pz orbitals on both species.
import numpy as np
from scipy.optimize import brentq, minimize_scalar, root

BOND = np.sqrt(3.0)
PERIOD = np.array([2*np.sqrt(2), 4.0])
CATION = (-3.0, 3.0)       # s and p levels
ANION = (-9.0, 0.0)
SS, SP, PP_SIGMA, PP_PI = -1.6, 1.8, 2.8, -0.8
LAYERS = 11


def top_atoms(omega):
    """Surface cation and anion positions from the linkage."""
    w = np.array([3-np.cos(omega), np.sin(omega)])
    distance = np.linalg.norm(w)
    normal = np.array([-w[1], w[0]])/distance
    anchor = np.array([-2.0, -np.sqrt(2)])
    anion = anchor + w/2 + normal*np.sqrt(3-distance**2/4)
    cation = anion + np.array([np.cos(omega), -np.sin(omega)])
    return (np.array([0.0, *cation]), np.array([np.sqrt(2), *anion]))


def bond_directions(omega):
    """Unit vectors: two chain bonds, then the back bond, for each atom."""
    cation, anion = top_atoms(omega)
    chain = anion-cation
    mirror = chain*np.array([-1, 1, 1])
    cation_back = np.array([0.0, 1.0, -np.sqrt(2)])-cation
    anion_back = np.array([np.sqrt(2), -2.0, -np.sqrt(2)])-anion
    return (np.array([chain, mirror, cation_back])/BOND,
            np.array([-chain, -mirror, anion_back])/BOND)


def linkage_angles(omega):
    gamma = np.arccos(np.sqrt(10-6*np.cos(omega))/(2*BOND))
    chi = omega+np.arctan2(np.sin(omega), 3-np.cos(omega))
    return gamma-chi, gamma+chi


def dangling_s(omega):
    angles = np.array(linkage_angles(omega))
    return np.sin(angles)**2/(2*(1+np.cos(angles)**2))


def dangling_levels(omega):
    s_c, s_a = dangling_s(omega)
    return (CATION[1]-s_c*(CATION[1]-CATION[0]),
            ANION[1]-s_a*(ANION[1]-ANION[0]))


def hybrid_s_numerically(directions):
    """Solve orthogonality for bond hybrids, then find the fourth orbital."""
    def hybrids(s):
        return np.column_stack((np.sqrt(s), np.sqrt(1-s)[:, None]*directions))

    def overlaps(s):
        h = hybrids(s)
        return [h[0] @ h[1], h[0] @ h[2], h[1] @ h[2]]
    cosine = directions[0] @ directions[2]
    start = np.array([0.24, 0.26, 0.20 if cosine > -1/3 else 0.30])

    def bounded(t):
        return overlaps(1/(1+np.exp(-t)))
    solved = root(bounded, np.log(start/(1-start)), tol=1e-12)
    assert np.max(np.abs(solved.fun)) < 1e-9
    h = hybrids(1/(1+np.exp(-solved.x)))
    return np.linalg.svd(h)[2][-1, 0]**2


def coupling(direction):
    block = np.empty((4, 4))
    block[0, 0] = SS
    block[0, 1:] = SP*direction
    block[1:, 0] = -SP*direction
    block[1:, 1:] = ((PP_SIGMA-PP_PI)*np.outer(direction, direction)
                     + PP_PI*np.eye(3))
    return block


def slab_bonds(omega, layers):
    shift = np.array([np.sqrt(2), -2.0, -np.sqrt(2)])
    cations = np.arange(layers)[:, None]*shift
    anions = cations+np.array([np.sqrt(2), -1.0, 0.0])
    cation, anion = top_atoms(omega)
    for positions, moved in ((cations, cation), (anions, anion)):
        displacement = moved-positions[0]
        positions[0] += displacement
        positions[-1] += displacement*np.array([1, 1, -1])
    bonds = []
    for i in range(layers):
        for j in range(max(0, i-1), min(layers, i+2)):
            base = anions[j]-cations[i]
            center = -np.round(base[:2]/PERIOD).astype(int)
            for nx in range(center[0]-1, center[0]+2):
                for ny in range(center[1]-1, center[1]+2):
                    d = base+np.array([nx*PERIOD[0], ny*PERIOD[1], 0])
                    if np.linalg.norm(d) < 2.1:
                        bonds.append((i, j, d))
    assert len(bonds) == 4*layers-2
    assert np.allclose([np.linalg.norm(b[2]) for b in bonds], BOND)
    return bonds


def slab_hamiltonian(omega, kpoints, layers=LAYERS,
                     cation=CATION, anion=ANION):
    size = 8*layers
    h = np.zeros((len(kpoints), size, size), complex)
    diagonal = np.r_[np.tile([cation[0]]+[cation[1]]*3, layers),
                     np.tile([anion[0]]+[anion[1]]*3, layers)]
    h[:, np.arange(size), np.arange(size)] = diagonal
    for i, j, d in slab_bonds(omega, layers):
        phase = np.exp(1j*(kpoints @ d[:2]))
        block = phase[:, None, None]*coupling(d/BOND)
        c, a = slice(4*i, 4*i+4), slice(4*(layers+j), 4*(layers+j)+4)
        h[:, c, a] += block
        h[:, a, c] += np.conj(np.swapaxes(block, 1, 2))
    return h


def surface_mesh(nx, ny):
    fx, fy = (np.arange(nx)+0.5)/nx, (np.arange(ny)+0.5)/ny
    return np.array([[2*np.pi*x/PERIOD[0], 2*np.pi*y/PERIOD[1]]
                     for x in fx for y in fy])


MESH = surface_mesh(6, 4)


def surface_energy(omega, mesh=MESH, layers=LAYERS,
                   cation=CATION, anion=ANION):
    """Band energy per surface cell; two faces, two spins."""
    values = np.linalg.eigvalsh(
        slab_hamiltonian(omega, mesh, layers, cation, anion))
    return np.sum(values[:, :4*layers])/len(mesh)


def s_populations(omega):
    vectors = np.linalg.eigh(slab_hamiltonian(omega, MESH))[1]
    density = 2*np.mean(np.sum(
        np.abs(vectors[:, :, :4*LAYERS])**2, axis=2), axis=0)
    return density[0], density[4*LAYERS]


def edge_levels(omega):
    """Highest filled and lowest empty levels at the chain zone edge."""
    k = np.array([[np.pi/PERIOD[0], 0.0]])
    values, vectors = np.linalg.eigh(slab_hamiltonian(omega, k))
    filled, empty = 4*LAYERS-1, 4*LAYERS
    weight = np.abs(vectors[0])**2
    c = np.r_[0:4, 4*(LAYERS-1):4*LAYERS]
    a = c+4*LAYERS
    return (values[0, filled], values[0, empty],
            weight[a, filled].sum(), weight[c, empty].sum())


def band_edges(omega):
    k = np.array([[np.pi*x/PERIOD[0], np.pi*y/PERIOD[1]]
                  for x in np.linspace(0, 1, 9)
                  for y in np.linspace(0, 1, 9)])
    values = np.linalg.eigvalsh(slab_hamiltonian(omega, k))
    return values[:, 4*LAYERS-1].max(), values[:, 4*LAYERS].min()


# Geometry and hybrid formulas against vectors and numerical orthogonality.
for degrees in (0, 10, 20, 25):
    omega = np.radians(degrees)
    for directions, angle, s in zip(
            bond_directions(omega), linkage_angles(omega), dangling_s(omega)):
        assert abs(directions[0] @ directions[2]+np.cos(angle)/BOND) < 1e-10
        assert abs(hybrid_s_numerically(directions)-s) < 1e-7

planar = np.arccos((9+(1+BOND)**2-3)/(6*(1+BOND)))
right_angle = np.pi/3-np.arccos(5/6)
planar_root = brentq(lambda w: np.linalg.det(bond_directions(w)[0]), .4, .8)
right_root = brentq(lambda w: bond_directions(w)[1][0]
                    @ bond_directions(w)[1][2], .2, .7)
assert abs(planar-planar_root) < 1e-9
assert abs(right_angle-right_root) < 1e-9
scan = np.linspace(0, np.radians(45), 4501)
contents = np.array([dangling_s(w) for w in scan])
for ratio in (0.1, 0.5, 1.0, 2.0, 10.0):
    best = scan[np.argmax(contents[:, 1]-ratio*contents[:, 0])]
    assert right_angle-2e-4 <= best <= planar+2e-4
levels = np.array([dangling_levels(w) for w in scan])
hybrid_best = scan[np.argmax(levels[:, 0]-levels[:, 1])]

# Bulk band edges and electrons on the cation per bond.
bulk_bonds = np.array([[np.sqrt(2), -1, 0], [-np.sqrt(2), -1, 0],
                       [0, 1, np.sqrt(2)], [0, 1, -np.sqrt(2)]])
reciprocal = 2*np.pi*np.linalg.inv(bulk_bonds[:3]-bulk_bonds[3]).T
fractions = np.array(np.meshgrid(*[np.arange(8)/8]*3)).reshape(3, -1).T
bulk_k = fractions @ reciprocal
bulk_h = np.zeros((len(bulk_k), 8, 8), complex)
bulk_h[:, np.arange(8), np.arange(8)] = (
    [CATION[0]]+[CATION[1]]*3+[ANION[0]]+[ANION[1]]*3)
for d in bulk_bonds:
    block = np.exp(1j*(bulk_k @ d))[:, None, None]*coupling(d/BOND)
    bulk_h[:, :4, 4:] += block
    bulk_h[:, 4:, :4] += np.conj(np.swapaxes(block, 1, 2))
bulk_values, bulk_vectors = np.linalg.eigh(bulk_h)
valence, conduction = bulk_values[:, 3].max(), bulk_values[:, 4].min()
p_mean, p_half = (CATION[1]+ANION[1])/2, (CATION[1]-ANION[1])/2
s_mean, s_half = (CATION[0]+ANION[0])/2, (CATION[0]-ANION[0])/2
p_coupling = 4*(PP_SIGMA+2*PP_PI)/3
assert abs(valence-(p_mean-np.hypot(p_half, p_coupling))) < 1e-9
assert abs(conduction-(s_mean+np.hypot(s_half, 4*SS))) < 1e-9
cation_per_bond = 2*np.mean(np.sum(
    np.abs(bulk_vectors[:, :4, :4])**2, axis=(1, 2)))/4

# Full slab energy selects the rotation; no angle is supplied as a result.
grid = np.radians(np.arange(0, 50, 5))
energies = np.array([surface_energy(w) for w in grid])
lowest = int(np.argmin(energies))
assert 0 < lowest < len(grid)-1
fit = minimize_scalar(surface_energy, method="bounded",
                      bounds=(grid[lowest-1], grid[lowest+1]),
                      options={"xatol": 1e-4})
optimum, change = fit.x, fit.fun-energies[0]
assert np.radians(20) < optimum < np.radians(36)
assert change < 0
fine_mesh = surface_mesh(10, 6)
fine_change = (surface_energy(optimum, fine_mesh, 15)
               - surface_energy(0, fine_mesh, 15))
assert abs(fine_change-change) < 0.03

# Remove s-p splitting but keep each atom's mean orbital energy.
flat_c = ((CATION[0]+3*CATION[1])/4,)*2
flat_a = ((ANION[0]+3*ANION[1])/4,)*2
flat_change = (surface_energy(optimum, cation=flat_c, anion=flat_a)
               - surface_energy(0, cation=flat_c, anion=flat_a))
assert flat_change > change/2

# Level shifts, s populations, and the complete surface-zone gap test.
ideal_edge, relaxed_edge = edge_levels(0), edge_levels(optimum)
assert relaxed_edge[0] < ideal_edge[0]
assert relaxed_edge[1] > ideal_edge[1]
assert min(ideal_edge[2:]) > 0.35
ideal_s, relaxed_s = s_populations(0), s_populations(optimum)
assert relaxed_s[0] > ideal_s[0] and relaxed_s[1] > ideal_s[1]
ideal_bands, relaxed_bands = band_edges(0), band_edges(optimum)
assert ideal_bands[1] > ideal_bands[0]
assert ideal_bands[1] < conduction-0.1
# A level within 0.05 eV of a bulk edge is counted as an edge state.
assert relaxed_bands[0] < valence+0.05
assert relaxed_bands[1] > conduction-0.05


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"cation s, p levels: {CATION[0]:.1f}, {CATION[1]:.1f} eV")
print(f"anion s, p levels: {ANION[0]:.1f}, {ANION[1]:.1f} eV")
print(f"ss, sp sigma couplings: {SS:.1f}, {SP:.1f} eV")
print(f"pp sigma, pi couplings: {PP_SIGMA:.1f}, {PP_PI:.1f} eV")
print(f"slab layers: {LAYERS}")
show("dangling electrons per surface cell", 3/4+5/4, "electrons", 2)
show("anion right-angle rotation", np.degrees(right_angle), "deg", 2)
show("cation planar rotation", np.degrees(planar), "deg", 2)
show("promotion-only optimum", np.degrees(hybrid_best), "deg", 2)
show("slab optimum rotation", np.degrees(optimum), "deg", 2)
show("chain buckling / cubic constant", np.sin(optimum)/4)
for name, w in (("ideal", 0.0), ("relaxed", optimum)):
    s_c, s_a = dangling_s(w)
    e_c, e_a = dangling_levels(w)
    print(f"{name} dangling s content, cation/anion: {s_c:.3f}/{s_a:.3f}")
    print(f"{name} hybrid level, cation/anion: {e_c:.3f}/{e_a:.3f} eV")
    c_dir, a_dir = bond_directions(w)
    c_angle = np.degrees(np.arccos(c_dir[0] @ c_dir[2]))
    a_angle = np.degrees(np.arccos(a_dir[0] @ a_dir[2]))
    print(f"{name} back-chain angle, cation/anion: "
          f"{c_angle:.2f}/{a_angle:.2f} deg")
show("electrons on cation per bulk bond", cation_per_bond, "electrons")
e0, e1 = dangling_levels(0), dangling_levels(optimum)
promotion_change = -cation_per_bond*((e1[0]-e1[1])-(e0[0]-e0[1]))
show("promotion energy change", promotion_change, "eV per surface cell")
for index in (2, 4, 6, 8):
    show(f"slab energy change at {np.degrees(grid[index]):.0f} deg",
         energies[index]-energies[0], "eV per surface cell")
show("slab energy change at optimum", change, "eV per surface cell")
show("same change, 15 layers and finer mesh", fine_change,
     "eV per surface cell")
show("change without s-p splitting", flat_change, "eV per surface cell")
for name, values in (("ideal", ideal_s), ("relaxed", relaxed_s)):
    print(f"{name} surface s population, cation/anion: "
          f"{values[0]:.3f}/{values[1]:.3f} electrons")
for name, values in (("ideal", ideal_edge), ("relaxed", relaxed_edge)):
    print(f"{name} zone-edge level, filled/empty: "
          f"{values[0]:.3f}/{values[1]:.3f} eV")
    print(f"{name} surface weight, anion filled/cation empty: "
          f"{values[2]:.3f}/{values[3]:.3f}")
print(f"bulk valence/conduction edge: {valence:.3f}/{conduction:.3f} eV")
show("bulk gap", conduction-valence, "eV")
for name, values in (("ideal", ideal_bands), ("relaxed", relaxed_bands)):
    print(f"{name} slab highest filled/lowest empty: "
          f"{values[0]:.3f}/{values[1]:.3f} eV")
print("all good")
```

It prints:

```
cation s, p levels: -3.0, 3.0 eV
anion s, p levels: -9.0, 0.0 eV
ss, sp sigma couplings: -1.6, 1.8 eV
pp sigma, pi couplings: 2.8, -0.8 eV
slab layers: 11
dangling electrons per surface cell: 2.00 electrons
anion right-angle rotation: 26.44 deg
cation planar rotation: 34.78 deg
promotion-only optimum: 28.59 deg
slab optimum rotation: 23.32 deg
chain buckling / cubic constant: 0.099
ideal dangling s content, cation/anion: 0.250/0.250
ideal hybrid level, cation/anion: 1.500/-2.250 eV
ideal back-chain angle, cation/anion: 109.47/109.47 deg
relaxed dangling s content, cation/anion: 0.026/0.496
relaxed hybrid level, cation/anion: 2.846/-4.464 eV
relaxed back-chain angle, cation/anion: 123.26/92.10 deg
electrons on cation per bulk bond: 0.681 electrons
promotion energy change: -2.425 eV per surface cell
slab energy change at 10 deg: -0.431 eV per surface cell
slab energy change at 20 deg: -0.625 eV per surface cell
slab energy change at 30 deg: -0.591 eV per surface cell
slab energy change at 40 deg: -0.375 eV per surface cell
slab energy change at optimum: -0.637 eV per surface cell
same change, 15 layers and finer mesh: -0.637 eV per surface cell
change without s-p splitting: 0.290 eV per surface cell
ideal surface s population, cation/anion: 1.247/1.857 electrons
relaxed surface s population, cation/anion: 1.319/1.884 electrons
ideal zone-edge level, filled/empty: -0.911/0.814 eV
ideal surface weight, anion filled/cation empty: 0.790/0.624
relaxed zone-edge level, filled/empty: -1.644/1.750 eV
relaxed surface weight, anion filled/cation empty: 0.696/0.432
bulk valence/conduction edge: -0.693/1.068 eV
bulk gap: 1.761 eV
ideal slab highest filled/lowest empty: -0.393/0.654 eV
relaxed slab highest filled/lowest empty: -0.733/1.164 eV
all good
```
